# Cubic and Quartic Spin-Orbit Scaling of Intraband Gilbert Damping: a numerical check

```python
"""Intraband Gilbert damping: cubic versus quartic dependence on spin-orbit strength.

Result under test (hbar = 1, energies in eV, k in inverse lattice constants):
  damping = (tau / spin per cell) * J,
  J = sum over bands of the zone average of (-df/dE) * (dE/dangle)^2.
  Isolated bands with inversion symmetry: J ~ xi^4.
  Opposite-spin bands a, b crossing on the Fermi surface: J ~ xi^3, with
  J = sum over hot points 4 pi V V'^2 / ((2 pi)^2 |grad Ea x grad Eb|),
  where V is half the spin-orbit gap and V' its derivative with angle.
  Transitions across the gap replace V by sqrt(V^2 + 1/(4 tau^2)).
Symbols: xi spin-orbit strength, exchange = spin splitting, chi = angle between
magnetization and layer normal, tau = relaxation time, fermi = Fermi level.
Lattice model: xz and yz orbitals on a square lattice.
"""
import numpy as np
from scipy.constants import hbar, e, k as k_boltzmann
from scipy.optimize import fsolve
from scipy.special import expit

rng = np.random.default_rng(4)
one = np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])

# ---------- model parameters (rough, 3d-ferromagnet regime) ----------
t_strong, t_weak, t_mix = 0.5, 0.1, 0.1      # eV
exchange, xi_ex = 1.0, 0.07                  # eV
fermi_cross, fermi_isolated = -0.1, -1.0     # eV
chi_ex = np.pi / 4
lattice = 2.5                                # angstrom
temp_K, tau_fs = 77.0, 100.0
kT = k_boltzmann * temp_K / e
tau = tau_fs * 1e-15 * e / hbar              # 1/eV


def minus_df(energy, width):
    f = expit(-energy / width)
    return f * (1 - f) / width


# ---------- 1. energy loss in the Landau-Lifshitz-Gilbert equation ----------
m = rng.normal(size=3)
m /= np.linalg.norm(m)
field = rng.normal(size=3)
alpha_try = 0.3
cross_m = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]], [-m[1], m[0], 0]])
mdot = np.linalg.solve(np.eye(3) - alpha_try * cross_m, -np.cross(m, field))
assert abs(field @ mdot - alpha_try * mdot @ mdot) < 1e-12

# ---------- 2. generic three-orbital level scheme with full L.S ----------
L = np.zeros((3, 3, 3), complex)
for i, j, l in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[i, j, l], L[i, l, j] = -1j, 1j
S = [np.kron(np.eye(3), s) / 2 for s in (sx, sy, sz)]
LS = sum(np.kron(L[i], np.eye(2)) @ S[i] for i in range(3))


def generic_h(h_orb, split, xi, theta):
    return (np.kron(h_orb, np.eye(2)) + xi * LS
            - split * (np.sin(theta) * S[0] + np.cos(theta) * S[2]))


def generic_slopes(h_orb, split, xi, theta):
    """dE/dtheta from the exchange torque and from the spin-orbit torque."""
    _, v = np.linalg.eigh(generic_h(h_orb, split, xi, theta))
    t_exc = -split * (np.cos(theta) * S[0] - np.sin(theta) * S[2])
    t_soc = 1j * xi * (S[1] @ LS - LS @ S[1])
    return [np.einsum('in,ij,jn->n', v.conj(), t, v).real for t in (t_exc, t_soc)]


levels = np.array([0.0, 0.7, 1.5])
Q, _ = np.linalg.qr(rng.normal(size=(3, 3)))
U, _ = np.linalg.qr(rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3)))
h_real = Q @ np.diag(levels) @ Q.T
h_complex = U @ np.diag(levels) @ U.conj().T
theta0 = 0.6
exc, soc = generic_slopes(h_real, 1.1, 0.05, theta0)
step = 1e-4
fd = (np.linalg.eigvalsh(generic_h(h_real, 1.1, 0.05, theta0 + step))
      - np.linalg.eigvalsh(generic_h(h_real, 1.1, 0.05, theta0 - step))) / (2 * step)
assert np.allclose(exc, soc, atol=1e-11) and np.allclose(exc, fd, atol=1e-7)
growth = []
for h_orb in (h_real, h_complex):
    a1 = np.linalg.norm(generic_slopes(h_orb, 1.1, 0.002, theta0)[1])
    a2 = np.linalg.norm(generic_slopes(h_orb, 1.1, 0.004, theta0)[1])
    growth.append(np.log2(a2 / a1))
assert abs(growth[0] - 2) < 0.05 and abs(growth[1] - 1) < 0.05

# gap at a forced opposite-spin crossing against xi * |ell x n|
ell = np.array([(Q[:, 2] @ L[i] @ Q[:, 1]).imag for i in range(3)])
n_dir = np.array([np.sin(theta0), 0, np.cos(theta0)])
ev = np.linalg.eigvalsh(generic_h(h_real, levels[2] - levels[1], 0.002, theta0))
gap_direct = ev[4] - ev[3]
gap_formula = 0.002 * np.linalg.norm(np.cross(ell, n_dir))
assert abs(gap_direct / gap_formula - 1) < 0.02


# ---------- 3. relaxation equation solved for one crossing ----------
def crossing_power(V, dV, t_rel, width=20.0, x_max=4000.0):
    """Integral over mean energy and detuning of the power per squared rate."""
    nodes, weights = np.polynomial.legendre.leggauss(160)
    top = np.arctan(x_max / V)
    x = V * np.tan(top * nodes)
    w_delta = 2 * V * top * weights / np.cos(top * nodes) ** 2
    mean = np.arange(-x_max - 30 * width, x_max + 30 * width, width)

    def density(v):
        h = x[:, None, None] * sz + v * sx
        val, vec = np.linalg.eigh(h)
        occ = expit(-(val[:, None, :] + mean[None, :, None]) / width)
        return np.einsum('xin,xen,xjn->xeij', vec, occ, vec.conj(), optimize=True)

    h_fd = 1e-3
    d_rho = (density(V + h_fd * dV) - density(V - h_fd * dV)).sum(1) * width / (2 * h_fd)
    total = 0.0
    for xv, wv, dr in zip(x, w_delta, d_rho):
        h = xv * sz + V * sx
        liou = np.eye(4) / t_rel + 1j * (np.kron(h, one) - np.kron(one, h.T))
        rho1 = np.linalg.solve(liou, -dr.reshape(4)).reshape(2, 2)
        total += wv * np.trace(rho1 @ sx).real * dV
    return total


worst_crossover = 0.0
for t_rel in (0.1, 0.5, 5.0):
    direct = crossing_power(0.8, 0.6, t_rel)
    formula = 4 * np.pi * 0.6 ** 2 * t_rel * np.sqrt(0.8 ** 2 + 1 / (4 * t_rel ** 2))
    worst_crossover = max(worst_crossover, abs(direct / formula - 1))
# tolerance covers the cut-off of the slowly falling detuning tail
assert worst_crossover < 3e-3


# ---------- 4. square-lattice model ----------
def orbital_parts(kx, ky):
    h0 = -(t_strong + t_weak) * (np.cos(kx) + np.cos(ky))
    hz = -(t_strong - t_weak) * (np.cos(kx) - np.cos(ky))
    hx = 4 * t_mix * np.sin(kx) * np.sin(ky)
    return h0, hz, hx


def lattice_matrices(kx, ky, xi, chi, odd=0.0):
    """Hamiltonian and its angle derivative, spin axis along magnetization."""
    h0, hz, hx = (p[:, None, None] for p in orbital_parts(kx, ky))
    ham = (h0 * np.eye(4) + hz * np.kron(sz, one) + hx * np.kron(sx, one)
           + odd * np.sin(kx)[:, None, None] * np.kron(sy, one)
           - exchange / 2 * np.kron(one, sz)
           + xi / 2 * np.kron(sy, np.cos(chi) * sz - np.sin(chi) * sx))
    torque = xi / 2 * np.kron(sy, -np.sin(chi) * sz - np.cos(chi) * sx)
    return ham, torque


def closed_bands(kx, ky, xi, chi):
    """Closed-form energies and angle derivatives, four bands."""
    h0, hz, hx = orbital_parts(kx, ky)
    q = np.sqrt(hz ** 2 + hx ** 2 + (xi * np.cos(chi) / 2) ** 2)
    for p in (-1, 1):
        R = np.sqrt((q + p * exchange / 2) ** 2 + (xi * np.sin(chi) / 2) ** 2)
        dR = -p * xi ** 2 * np.sin(2 * chi) * exchange / (16 * q * R)
        for s in (-1, 1):
            yield h0 + s * R, s * dR


kr = rng.uniform(-np.pi, np.pi, (2, 200))
ham, torque = lattice_matrices(kr[0], kr[1], 0.2, 0.7)
val, vec = np.linalg.eigh(ham)
slope = np.einsum('kin,ij,kjn->kn', vec.conj(), torque, vec).real
pairs = list(closed_bands(kr[0], kr[1], 0.2, 0.7))
e_cl = np.array([p[0] for p in pairs]).T
d_cl = np.array([p[1] for p in pairs]).T
order = np.argsort(e_cl, axis=1)
assert np.allclose(np.take_along_axis(e_cl, order, 1), val, atol=1e-11)
assert np.allclose(np.take_along_axis(d_cl, order, 1), slope, atol=1e-8)


def quarter_grid(n):
    g = (np.arange(n) + 0.5) * np.pi / n
    return g[:, None], g[None, :]


def intraband(xi, chi, fermi, width, n=1100):
    """Zone averages: J, first moment of dE/dangle, density of states."""
    kx, ky = quarter_grid(n)
    J = first = dos = 0.0
    for en, de in closed_bands(kx, ky, xi, chi):
        w = minus_df(en - fermi, width)
        J += np.mean(w * de ** 2)
        first += np.mean(w * de)
        dos += np.mean(w)
    return J, first, dos


# hot points: half orbital splitting = exchange/2 and mean orbital energy = fermi
def hot_equations(k):
    h0, hz, hx = orbital_parts(k[0], k[1])
    return [h0 - fermi_cross, np.hypot(hz, hx) - exchange / 2]


hot = fsolve(hot_equations, [2.04, 0.90], xtol=1e-13)
assert np.max(np.abs(hot_equations(hot))) < 1e-10
grad = np.array([(np.array(hot_equations(hot + d)) - np.array(hot_equations(hot - d)))
                 / 2e-5 for d in 1e-5 * np.eye(2)])      # rows: kx, ky
grad_a, grad_b = grad[:, 0] + grad[:, 1], grad[:, 0] - grad[:, 1]
cross_ab = abs(grad_a[0] * grad_b[1] - grad_a[1] * grad_b[0])
n_hot = 8                                   # images under the square symmetry


def hot_formula(xi, chi):
    V, dV = xi * np.sin(chi) / 2, xi * np.cos(chi) / 2
    return n_hot * 4 * np.pi * V * dV ** 2 / ((2 * np.pi) ** 2 * cross_ab)


# cubic coefficient: zone integration extrapolated to xi -> 0 against formula
coef_ratio, J_cross = [], {}
for chi in (chi_ex, np.radians(25)):
    c = []
    for xi in (0.02, 0.04):
        J = intraband(xi, chi, fermi_cross, kT)[0]
        c.append(J / xi ** 3)
        if chi == chi_ex:
            J_cross[xi] = J
    coef_ratio.append((2 * c[0] - c[1]) / (hot_formula(1.0, chi)))
assert max(abs(r - 1) for r in coef_ratio) < 0.02
power_cross = np.log2(J_cross[0.04] / J_cross[0.02])
J_iso = {xi: intraband(xi, chi_ex, fermi_isolated, kT)[0] for xi in (0.02, 0.04, xi_ex)}
power_iso = np.log2(J_iso[0.04] / J_iso[0.02])
assert abs(power_cross - 3) < 0.1 and abs(power_iso - 4) < 0.05


# inversion symmetry broken by an orbital term odd in k; matrices diagonalized
def J_diagonalized(xi, odd, width=0.04, n=110):
    g = -np.pi + (np.arange(n) + 0.5) * 2 * np.pi / n
    kx, ky = (a.ravel() for a in np.meshgrid(g, g))
    ham, torque = lattice_matrices(kx, ky, xi, chi_ex, odd)
    val, vec = np.linalg.eigh(ham)
    de = np.einsum('kin,kin->kn', vec.conj(), torque @ vec).real
    return np.sum(minus_df(val - fermi_isolated, width) * de ** 2) / n ** 2


odd_term = 0.2
power_broken = np.log2(J_diagonalized(0.04, odd_term) / J_diagonalized(0.02, odd_term))
power_control = np.log2(J_diagonalized(0.04, 0.0) / J_diagonalized(0.02, 0.0))
assert abs(power_broken - 2) < 0.1 and abs(power_control - 4) < 0.1

# ---------- 5. worked example ----------
kx, ky = quarter_grid(800)
h0, hz, hx = orbital_parts(kx, ky)
h = np.hypot(hz, hx)
n_major, n_minor = [sum(np.mean(expit(-(h0 + s * h + shift - fermi_cross) / kT))
                        for s in (-1, 1)) for shift in (-exchange / 2, exchange / 2)]
spin_cell = (n_major - n_minor) / 2
assert spin_cell > 0
J_full, first, dos = intraband(xi_ex, chi_ex, fermi_cross, kT)
J_hot = hot_formula(xi_ex, chi_ex)
V_ex = xi_ex * np.sin(chi_ex) / 2
width_k = 2 * V_ex * np.linalg.norm(grad_a) / cross_ab / lattice
number_loss = first ** 2 / dos / J_full
J_300 = intraband(xi_ex, chi_ex, fermi_cross, k_boltzmann * 300 / e)[0]

# all band pairs, intraband and interband, from diagonalization
n = 360
g = (np.arange(n) + 0.5) * np.pi / n
kx, ky = (a.ravel() for a in np.meshgrid(g, g))
ham, torque = lattice_matrices(kx, ky, xi_ex, chi_ex)
val, vec = np.linalg.eigh(ham)
T2 = np.abs(np.conj(np.swapaxes(vec, 1, 2)) @ (torque @ vec)) ** 2
occ = expit(-(val - fermi_cross) / kT)
diag_sum = sum(np.mean(minus_df(val[:, i] - fermi_cross, kT) * T2[:, i, i])
               for i in range(4))
assert abs(diag_sum / J_full - 1) < 0.01


def total_over_intraband(t_rel):
    inter = 0.0
    for i in range(4):
        for j in range(i):
            gap = val[:, i] - val[:, j]
            inter += 2 * np.mean((occ[:, j] - occ[:, i]) / gap * T2[:, i, j]
                                 / (1 + (gap * t_rel) ** 2))
    return 1 + inter / diag_sum


ratio_clean, ratio_dirty = total_over_intraband(tau), total_over_intraband(tau / 10)
cross_clean = np.sqrt(1 + 1 / (2 * V_ex * tau) ** 2)
cross_dirty = np.sqrt(1 + 1 / (2 * V_ex * tau / 10) ** 2)
assert abs(ratio_clean - cross_clean) < 0.04
assert ratio_dirty > 1.3
omega = 2 * np.pi * 10e9

# ---------- output ----------
print(f"hoppings strong, weak, mixing: {t_strong}, {t_weak}, {t_mix} eV")
print(f"exchange splitting: {exchange} eV; spin-orbit strength: {xi_ex} eV")
print(f"angle to layer normal: {np.degrees(chi_ex):.0f} deg; lattice constant: {lattice} angstrom")
print(f"temperature: {temp_K:.0f} K; kT: {kT:.5f} eV")
print(f"relaxation time: {tau_fs:.0f} fs; tau/hbar: {tau:.1f} 1/eV; hbar/tau: {1/tau:.5f} eV")
print(f"Fermi level with crossing: {fermi_cross} eV; without crossing: {fermi_isolated} eV")
print(f"generic levels, power of dE/dangle, real orbitals: {growth[0]:.3f}")
print(f"generic levels, power of dE/dangle, complex orbitals: {growth[1]:.3f}")
print(f"forced crossing, gap direct / formula: {gap_direct/gap_formula:.4f}")
print(f"relaxation equation / crossover formula, worst deviation: {worst_crossover:.1e}")
print(f"hot point kx*a, ky*a: {hot[0]:.4f}, {hot[1]:.4f}; number in zone: {n_hot}")
print(f"|grad Ea x grad Eb| at hot point: {cross_ab:.4f} eV^2 (k in 1/a)")
print(f"cubic coefficient, zone / formula, 45 deg: {coef_ratio[0]:.4f}")
print(f"cubic coefficient, zone / formula, 25 deg: {coef_ratio[1]:.4f}")
for xi in (0.02, 0.04):
    print(f"J at xi = {xi} eV: crossing {J_cross[xi]:.3e} eV, isolated {J_iso[xi]:.3e} eV")
print(f"power of xi, crossing at Fermi level: {power_cross:.3f}")
print(f"power of xi, isolated bands: {power_iso:.3f}")
print(f"inversion-breaking orbital term: {odd_term} eV; power of xi: {power_broken:.3f}")
print(f"same grid, inversion kept, power of xi: {power_control:.3f}")
print(f"half gap V: {V_ex:.5f} eV; full gap: {2*V_ex:.5f} eV")
print(f"hot-spot half width along majority-spin Fermi line: {width_k:.4f} 1/angstrom")
print(f"spin per cell: {spin_cell:.4f} hbar")
print(f"J example, hot-point formula: {J_hot:.3e} eV")
print(f"J example, zone integration: {J_full:.3e} eV")
print(f"J example, isolated Fermi level: {J_iso[xi_ex]:.3e} eV")
print(f"damping, hot-point formula: {tau*J_hot/spin_cell:.5f}")
print(f"damping, intraband zone integration: {tau*J_full/spin_cell:.5f}")
print(f"damping, all band pairs: {tau*J_full*ratio_clean/spin_cell:.5f}")
print(f"gap*tau/hbar at {tau_fs:.0f} fs: {2*V_ex*tau:.3f}; at {tau_fs/10:.0f} fs: {2*V_ex*tau/10:.3f}")
print(f"total/intraband at {tau_fs:.0f} fs: all pairs {ratio_clean:.4f}, crossing formula {cross_clean:.4f}")
print(f"total/intraband at {tau_fs/10:.0f} fs: all pairs {ratio_dirty:.4f}, crossing formula {cross_dirty:.4f}")
print(f"J at 300 K / J at 77 K, same tau: {J_300/J_full:.4f}")
print(f"fraction removed by particle-number conservation: {number_loss:.2e}")
print(f"10 GHz precession: omega*tau {omega*tau_fs*1e-15:.2e}, hbar*omega/gap {hbar*omega/e/(2*V_ex):.2e}")
print("done: every assertion held")
```

Output:

```
hoppings strong, weak, mixing: 0.5, 0.1, 0.1 eV
exchange splitting: 1.0 eV; spin-orbit strength: 0.07 eV
angle to layer normal: 45 deg; lattice constant: 2.5 angstrom
temperature: 77 K; kT: 0.00664 eV
relaxation time: 100 fs; tau/hbar: 151.9 1/eV; hbar/tau: 0.00658 eV
Fermi level with crossing: -0.1 eV; without crossing: -1.0 eV
generic levels, power of dE/dangle, real orbitals: 1.999
generic levels, power of dE/dangle, complex orbitals: 0.997
forced crossing, gap direct / formula: 0.9993
relaxation equation / crossover formula, worst deviation: 8.1e-04
hot point kx*a, ky*a: 2.0082, 0.9395; number in zone: 8
|grad Ea x grad Eb| at hot point: 0.3558 eV^2 (k in 1/a)
cubic coefficient, zone / formula, 45 deg: 1.0047
cubic coefficient, zone / formula, 25 deg: 1.0014
J at xi = 0.02 eV: crossing 2.558e-06 eV, isolated 3.567e-08 eV
J at xi = 0.04 eV: crossing 2.059e-05 eV, isolated 5.698e-07 eV
power of xi, crossing at Fermi level: 3.009
power of xi, isolated bands: 3.998
inversion-breaking orbital term: 0.2 eV; power of xi: 2.020
same grid, inversion kept, power of xi: 3.907
half gap V: 0.02475 eV; full gap: 0.04950 eV
hot-spot half width along majority-spin Fermi line: 0.0464 1/angstrom
spin per cell: 0.3121 hbar
J example, hot-point formula: 1.085e-04 eV
J example, zone integration: 1.105e-04 eV
J example, isolated Fermi level: 5.321e-06 eV
damping, hot-point formula: 0.05281
damping, intraband zone integration: 0.05378
damping, all band pairs: 0.05426
gap*tau/hbar at 100 fs: 7.520; at 10 fs: 0.752
total/intraband at 100 fs: all pairs 1.0091, crossing formula 1.0088
total/intraband at 10 fs: all pairs 1.6787, crossing formula 1.6638
J at 300 K / J at 77 K, same tau: 1.0040
fraction removed by particle-number conservation: 1.92e-05
10 GHz precession: omega*tau 6.28e-03, hbar*omega/gap 8.36e-04
done: every assertion held
```
